# The unbroadened continuum in the Rosenzweig–Porter model

## Model, conventions and the result under study

Take real symmetric $N\times N$ matrices

$$H_{ij}=\varepsilon_i\,\delta_{ij}+V_{ij},\qquad V_{ii}=0,\qquad \langle V_{ij}\rangle=0,\qquad \langle V_{ij}^2\rangle=N^{-\gamma}\quad(i\neq j).$$

The elements $V_{ij}$ with $i<j$ are independent Gaussian variables. The site energies $\varepsilon_i$ are independent, with a smooth, even probability density $p(\varepsilon)$ normalised to one. Their standard deviation is the unit of energy, so all energies below are pure numbers. Unless another shape is named, $p$ is Gaussian, and then $p(0)=1/\sqrt{2\pi}$. States are examined at the band centre, $E=0$.

One combination of $N$ and $\gamma$ controls the coupling of a site to all the others:

$$\sigma^2\equiv N\,\langle V_{ij}^2\rangle=N^{1-\gamma}.$$

Fermi's golden rule gives a site at the band centre the full width at half maximum

$$\Gamma_0=2\pi\,p(0)\,\sigma^2 .$$

With the moments defined by $\sum_i\langle|\psi(i)|^{2q}\rangle\propto N^{-(q-1)D_q}$, the phases for $q>1/2$, $q\neq1$, are

- ergodic, $D_q=1$, for $\gamma<1$;
- fractal, $D_q=2-\gamma$, for $1<\gamma<2$;
- localised, $D_q=0$, for $\gamma>2$.

The assumption examined here is that a site decays into a continuum whose density is that of the bare site energies. The other sites are coupled just as strongly, however, and are broadened too. The assumption therefore requires $\Gamma$ to be small compared with the energy range over which $p$ varies.

## Where the assumption enters

Let $G(z)=(z-H)^{-1}$ with $z=E+i\eta$, $\eta>0$. Elimination of all sites except $i$ gives the Schur-complement identity

$$G_{ii}=\frac{1}{z-\varepsilon_i-S_i},\qquad S_i=\sum_{j,k\neq i}V_{ij}\,G^{(i)}_{jk}\,V_{ki},$$

where $G^{(i)}$ is the resolvent of the matrix with row and column $i$ removed. It is independent of the elements $V_{ij}$ in $S_i$. Averaging over these elements leaves the diagonal terms:

$$\langle S_i\rangle_V=N^{-\gamma}\,\mathrm{Tr}\,G^{(i)} .$$

The variance of $S_i$ about this mean is $2N^{-2\gamma}\,\mathrm{Tr}\,G^{(i)}G^{(i)\dagger}$. Each eigenvalue of $G^{(i)}G^{(i)\dagger}$ is at most $1/\eta^2$, so the variance is at most $2\sigma^4/(N\eta^2)$. It vanishes as $N\to\infty$ at fixed $\sigma$ and $\eta$. In the same limit the removal of one site does not change the normalised trace $g=N^{-1}\mathrm{Tr}\,G$, which is self-averaging. Hence $S_i\to\sigma^2 g$, and averaging $G_{ii}$ over the sites gives Pastur's equation

$$g(z)=\int\frac{p(\varepsilon)\,d\varepsilon}{z-\varepsilon-\sigma^2 g(z)} .$$

The limit $\eta\to0$ is taken afterwards. To use the equation at finite $N$, one needs many levels within the width $\Gamma$; this is a separate premise, checked below.

At $E=0$ the evenness of $p$ makes $g$ purely imaginary. Write $\sigma^2g=-iy$ with $y=\Gamma/2>0$. Pastur's equation becomes

$$\frac{y}{\sigma^2}=A(y),\qquad A(y)\equiv\int\frac{y\,p(\varepsilon)}{\varepsilon^2+y^2}\,d\varepsilon .\tag{1}$$

The density of states per site is $\rho=-\mathrm{Im}\,g/\pi=y/(\pi\sigma^2)$, so that

$$\Gamma=2\pi\rho\,\sigma^2 .\tag{2}$$

Relation (2) has the form of the golden rule and holds for every $\sigma$ within the premises of Pastur's equation, but $\rho$ is the density of the full matrix. The assumption enters when $\rho$ is replaced by $p(0)$. In equation (1) this means letting the Lorentzian under the integral shrink to a delta function, so that $A(y)\to\pi p(0)$.

## The first correction

Separate the value $\pi p(0)$ from $A(y)$:

$$A(y)=\pi p(0)-y\int\frac{p(0)-p(\varepsilon)}{\varepsilon^2+y^2}\,d\varepsilon .$$

Since $p$ is smooth and even, the numerator vanishes as $\varepsilon^2$ at the origin, and the remaining integral is finite at $y=0$. To first order in $y$,

$$A(y)=\pi p(0)-c\,y,\qquad c=\int\frac{p(0)-p(\varepsilon)}{\varepsilon^2}\,d\varepsilon .$$

Inserting this in equation (1) and keeping the first correction in $\sigma^2$ gives

$$\boxed{\;\Gamma=\Gamma_0\left(1-c\,\sigma^2\right)=2\pi p(0)\,N^{1-\gamma}\left(1-c\,N^{1-\gamma}\right)\;}$$

The coefficient is positive whenever $p$ has its maximum at the band centre: broadening then moves weight away from $E=0$ and leaves fewer states to decay into. By relation (2), the density of states falls by the same factor.

For the Gaussian density the integral in equation (1) has the closed form

$$A(y)=\sqrt{\frac{\pi}{2}}\;e^{y^2/2}\,\mathrm{erfc}\!\left(\frac{y}{\sqrt2}\right),\qquad A'(y)=y\,A(y)-1 .\tag{3}$$

Thus $A'(0)=-1$ and $c=1$. The relative correction to the width is $-N^{1-\gamma}$.

The coefficient depends on the shape of the disorder. For a box density of full width $W$,

$$A(y)=\frac{2}{W}\arctan\frac{W}{2y},\qquad A'(y)=-\frac{4}{W^2+4y^2},$$

so $c=4/W^2$. Unit variance requires $W^2=12$, and the coefficient is $c=1/3$, a third of the Gaussian value.

When $\sigma^2$ is not small, the expansion must be replaced by equation (1) itself. With $r=\Gamma/\Gamma_0$ and Gaussian disorder it reads

$$r=\exp\!\left(\frac{\pi\sigma^4r^2}{4}\right)\mathrm{erfc}\!\left(\frac{\sqrt\pi\,\sigma^2 r}{2}\right).\tag{4}$$

In the opposite limit, $\sigma\gg1$, divide equation (1) by $y$ and expand in $\varepsilon^2/y^2$:

$$\frac{1}{\sigma^2}=\frac{1}{y^2}\left(1-\frac{\langle\varepsilon^2\rangle}{y^2}+\dots\right)\quad\Longrightarrow\quad y^2=\sigma^2-1+\dots$$

The width then grows as $\Gamma\simeq2\sigma=2N^{(1-\gamma)/2}$, with half the exponent of the golden-rule expression. For $\gamma<1$ this is the large-$N$ behaviour.

## What the correction does to the states

The mean weight of an eigenstate on site $i$ follows from the local spectral function $-\mathrm{Im}\,G_{ii}/\pi=N\rho\,\langle|\psi(i)|^2\rangle$. With $\rho=y/(\pi\sigma^2)$,

$$\langle|\psi(i)|^2\rangle=\frac{f(\varepsilon_i)}{N},\qquad f(\varepsilon)=\frac{\sigma^2}{\varepsilon^2+y^2}.$$

Equation (1) is the statement $\int p f\,d\varepsilon=1$, so the self-consistent width is also what normalises the state.

As a further premise, let the amplitude on each site be a real Gaussian variable with this variance. Its fourth moment is three times the squared variance, and the inverse participation ratio $I_2=\sum_i\langle\psi(i)^4\rangle$ obeys

$$N I_2=3\int p\,f^2\,d\varepsilon .$$

The integral follows from differentiating $A(y)/y=\int p/(\varepsilon^2+y^2)\,d\varepsilon$ with respect to $y$:

$$\int\frac{p\,d\varepsilon}{(\varepsilon^2+y^2)^2}=-\frac{1}{2y}\frac{d}{dy}\frac{A(y)}{y}=\frac{1}{2y^2}\left(1+\frac{A}{y}-yA\right),$$

where equation (3) has been used. With $A=y/\sigma^2$,

$$N I_2=\frac{3\sigma^2\left(\sigma^2+1-y^2\right)}{2y^2}.\tag{5}$$

**Small $\sigma$.** Insert $y=\sqrt{\pi/2}\,\sigma^2(1-\sigma^2)$. The factor $1/y^2$ contributes $2\sigma^2$ to the relative correction and the bracket contributes $\sigma^2$:

$$I_2=\frac{3}{\pi}\,N^{-(2-\gamma)}\left(1+3N^{1-\gamma}+\dots\right).$$

For $1<\gamma<2$ the correction vanishes as $N\to\infty$, and $D_2=2-\gamma$ stands. The other moments scale likewise. For $q>1/2$ the integral $\int p f^q\,d\varepsilon$ is dominated by $|\varepsilon|\sim y$ and varies as $\sigma^{2q}y^{1-2q}\propto\sigma^{2(1-q)}$. Multiplication by $N^{1-q}$ gives $(N\sigma^2)^{1-q}=N^{-(q-1)(2-\gamma)}$.

**Large $\sigma$.** Here $y^2\to\sigma^2$ and $f\to1$: the mean weight is the same on every site, and $D_q=1$. Since $f$ has mean one, $\int pf^2\,d\varepsilon$ exceeds one by the variance of $f$. To leading order this is the variance of $\varepsilon^2$ divided by $\sigma^4$. For Gaussian disorder

$$N I_2=3\left(1+\frac{2}{\sigma^4}+\dots\right).$$

## Size of the correction for $N$ = 10000

The number of levels within the golden-rule width, counted with the bare density, is $n_0=Np(0)\Gamma_0$. Because $2\pi p(0)^2=1$ for Gaussian disorder, this is $n_0=N^{2-\gamma}$. The table uses equation (4) for $\Gamma$.

| $\gamma$ | $\sigma^2$ | $n_0$ | $\Gamma_0$ | $\Gamma$ | $\Gamma/\Gamma_0-1$ |
|---|---|---|---|---|---|
| 0.5 | 100 | 1.00 × 10⁶ | 251 | 19.9 | −0.921 |
| 1.5 | 0.0100 | 100 | 0.0251 | 0.0248 | −0.00983 |
| 2.5 | 1.00 × 10⁻⁶ | 0.0100 | 2.51 × 10⁻⁶ | no continuum | not defined |

**The fractal case, $\gamma$ = 1.5.** The first-order formula gives a relative shift of the width of −0.0100, and equation (4) gives −0.00983. The inverse participation ratio rises by a fraction 0.0300. If a dimension is read off as $-\ln I_2/\ln N$ at this one size, broadening of the continuum lowers it by 0.0032.

These numbers isolate the effect of one assumption. At this $\gamma$ the reciprocal $1/n_0=N^{\gamma-2}$ equals $\sigma^2$. Terms of relative order $1/n_0$, which lie outside the large-$N$ equation, could therefore be of the same size, and the shifts above are not an estimate of the total finite-$N$ deviation.

**The ergodic case, $\gamma$ = 0.5.** The supposed small parameter is 100, and the first-order formula would give a negative width. The golden-rule width is too large by a factor 12.6. It would span 1.00 × 10⁶ levels of the bare density, more than the matrix possesses. The limiting form $\Gamma\simeq2\sigma$ gives 20.0, against 19.9 from equation (4).

The participation ratio shows the same failure. The leading small-$\sigma$ formula would give $NI_2$ = 0.00955. Normalisation and the Cauchy–Schwarz inequality require $NI_2\geq1$, so this value is impossible. Equation (5) instead gives a value that exceeds 3 by a fraction of 1.9 × 10⁻⁴. The phase is ergodic as stated, but its width follows the square-root law.

**The localised case, $\gamma$ = 2.5.** Formally the correction is −1.00 × 10⁻⁶, but it has no width to act on. There are 0.0100 levels within $\Gamma_0$, so the premise of a continuum fails before the question of its broadening arises.

Perturbation theory in $V$ settles this phase. The amplitude on another site is $V_{ij}/(\varepsilon_i-\varepsilon_j)$, and the $k$-th nearest level lies at a typical distance of order $k/N$. For $q>1/2$ the sum of $|V_{ij}/(\varepsilon_i-\varepsilon_j)|^{2q}$ is dominated by the nearest levels and is typically of order $N^{(2-\gamma)q}$, which vanishes as $N\to\infty$ for $\gamma>2$. The typical moments tend to one, and $D_q=0$. In the present case the root-mean-square coupling divided by the mean spacing $1/[Np(0)]$ is 0.0399.

## The boundary at $\gamma=1$

At $\gamma=1$ the parameter $\sigma^2$ equals one for every $N$. Equation (4) then gives $\Gamma/\Gamma_0$ = 0.600, and equation (5) gives $NI_2$ = 3.81. Both are independent of $N$, so the error of the golden-rule width does not shrink with size there, while $D_2=1$.

For $N$ = 10000 the golden-rule width is twice the self-consistent one at $\gamma$ = 0.940. The condition for this factor of two fixes a value of $\sigma^2$, and $\gamma=1-\ln\sigma^2/\ln N$ therefore approaches one as $1/\ln N$. Replacing the full density by $p(0)$ is thus justified at large $N$ for $1<\gamma<2$. For $\gamma<1$ relation (2) must be kept with the density of the full matrix.